# Work of an In-Plane Polarizer's Spin Torque on Perpendicular Precession

**Result.** A spin torque of constant efficiency, with an in-plane polarizer, gives energy to a circularly precessing moment during one half of the cycle and takes the same energy back during the other half. Damping then wins. If the efficiency is larger when the moment points away from the polarizer than when it points towards it, the halves no longer cancel. For the efficiency $1/(1+\lambda\,\mathbf m\cdot\mathbf p)$ the net work per cycle at cone angle $\theta$ is

$$W=\frac{\pi\hbar PI}{e}\,\frac{\cos\theta}{\lambda}\left[\frac{1}{\sqrt{1-\lambda^2\sin^2\theta}}-1\right].\tag{1}$$

On such a circular orbit, angle dependence alone is not enough: it must distinguish $\mathbf m\cdot\mathbf p$ from $-\mathbf m\cdot\mathbf p$.

## Model and signs

A uniformly magnetized disk has moment $\mu=M_sV$ and direction $\mathbf m$. The field $B>0$ and the easy axis lie along $z$, and $B_K\ge 0$ is the anisotropy field left after demagnetization:

$$E=-\mu\left(Bm_z+\tfrac12B_Km_z^2\right),\qquad \omega=\gamma(B+B_Km_z).$$

The polarizer is $\mathbf p=\hat{\mathbf x}$, and $c=\mathbf m\cdot\mathbf p$. With $\gamma>0$,

$$\dot{\mathbf m}=\mathbf F+\alpha\,\mathbf m\times\dot{\mathbf m},\qquad
\mathbf F=-\omega\,\mathbf m\times\hat{\mathbf z}+\sigma g(c)\,\mathbf m\times(\mathbf m\times\mathbf p),$$

$$\sigma=\frac{\gamma\hbar PI}{2e\mu},\qquad g(0)=1.$$

Here $P$ is the spin polarization. Since $\mathbf m\times(\mathbf m\times\mathbf p)=c\,\mathbf m-\mathbf p$, a positive current $I$ pushes $\mathbf m$ away from $\mathbf p$. A field-like torque is left out until the end.

Crossing the equation of motion with $\mathbf m$, and using $\mathbf m\cdot\dot{\mathbf m}=0$, gives $\mathbf m\times\dot{\mathbf m}=\mathbf m\times\mathbf F-\alpha\dot{\mathbf m}$. Hence

$$(1+\alpha^2)\dot{\mathbf m}=\mathbf F+\alpha\,\mathbf m\times\mathbf F.\tag{2}$$

The example is a disk 60 nm wide and 2 nm thick, with $M_s=1.40$ MA/m, $B=0.20$ T, $B_K=0.05$ T, $\alpha=0.005$, $P=0.60$ and $\lambda=0.36$. These are rough values for a CoFeB/MgO junction whose free layer has MgO on both sides. At 2 nm thickness a positive $B_K$ needs a total interface anisotropy of about 2.2 mJ/m², more than the roughly 1.3 mJ/m² of a single interface.

## Contribution 1: the constant torque

Let $\mathbf m=(\sin\theta\cos\phi,\sin\theta\sin\phi,\cos\theta)$. The energy changes at the rate

$$\dot E=-\mu(B+B_Km_z)\dot m_z=\mu B_\theta\sin\theta\,\dot\theta,\qquad B_\theta=B+B_K\cos\theta.$$

The polar component of the torque is $-\sigma g\,\mathbf p\cdot\mathbf e_\theta=-\sigma g\cos\theta\cos\phi$. To first order in torque over precession, evaluate the work on a circle of fixed $\theta$, with $dt=d\phi/(\gamma B_\theta)$. The field cancels:

$$W=-\frac{\mu\sigma}{\gamma}\cos\theta\int_0^{2\pi}c\,g(c)\,d\phi,\qquad c=\sin\theta\cos\phi.\tag{3}$$

For $g=1$ the integral vanishes. On the half with $c<0$, $\int\cos\phi\,d\phi=-2$, so the gain is

$$W_{\rm half}=\frac{2\mu\sigma}{\gamma}\sin\theta\cos\theta=\frac{\hbar PI}{e}\sin\theta\cos\theta.$$

The other half returns the opposite amount. At $\theta=40^\circ$ and $I=0.3325$ mA, $\hbar PI/e=0.820$ eV and $\sin\theta\cos\theta=0.492$. The two halves contribute $+0.4035$ and $-0.4035$ eV. Each is larger in size than the damping loss per cycle found below, 0.153 eV, but they cancel.

The cancellation extends to every even $g$, because $c\,g(c)$ then changes sign under $\phi\to\phi+\pi$. Only the part of $g$ odd in $c$ can contribute to (3).

## Contribution 2: the odd part of the efficiency

Take $g=1/(1+\lambda c)$ with $0<\lambda<1$, and let $q=\lambda\sin\theta$. Separate the integrand:

$$\frac{\cos\phi}{1+q\cos\phi}=\frac1q\left[1-\frac1{1+q\cos\phi}\right].$$

With $t=\tan(\phi/2)$, so that $\cos\phi=(1-t^2)/(1+t^2)$ and $d\phi=2dt/(1+t^2)$,

$$\int_{-\pi}^{\pi}\frac{d\phi}{1+q\cos\phi}=\int_{-\infty}^{\infty}\frac{2\,dt}{(1+q)+(1-q)t^2}=\frac{2\pi}{\sqrt{1-q^2}}.$$

Thus

$$\int_0^{2\pi}c\,g\,d\phi=\frac{2\pi}{\lambda}\left[1-\frac1{\sqrt{1-q^2}}\right].$$

Inserting this in (3), with $\mu\sigma/\gamma=\hbar PI/(2e)$, gives (1). The sign has a direct reading. For $I>0$ and $\theta<90^\circ$ the torque raises the energy when $\mathbf m$ points away from $\mathbf p$, which is where $g>1$. It lowers the energy on the other side, where $g<1$. Reversing the current reverses $W$ and adds to the damping.

In the example the bracket in (1) is 0.0279 and $\cos\theta/\lambda=2.128$, so

$$W=\pi(0.820\ {\rm eV})(2.128)(0.0279)=0.153\ {\rm eV}.$$

By halves, the gain is 0.495 eV and the loss 0.342 eV. The net work is less than a third of the gain.

For small $\theta$, $W\simeq(\pi\hbar PI/2e)\lambda\theta^2$. It vanishes as $\lambda\to0$, and also as $\theta\to90^\circ$, where the polar component of the torque disappears.

## Contribution 3: damping

For pure precession,

$$\mathbf m\times\mathbf F=-\omega\,\mathbf m\times(\mathbf m\times\hat{\mathbf z})=\omega(\hat{\mathbf z}-m_z\mathbf m),$$

whose $z$ component is $\omega\sin^2\theta$. Neglecting $\alpha^2$ beside 1, the work over a period $2\pi/\omega$ is

$$W_\alpha=-2\pi\mu\alpha B_\theta\sin^2\theta.\tag{4}$$

Equation (2) also contains a cross term, $-\alpha\sigma g\,\mathbf m\times\mathbf p$. Its $z$ component is $\alpha\sigma g\,m_y$. Since $g$ is even in $\phi$ and $m_y$ is odd, this term does no work on the circle.

At 40° the loss is 0.153 eV per cycle, equal to the gain because the current was chosen for balance.

## Weighing gain against loss

Setting $W+W_\alpha=0$ gives the torque rate that holds a cone:

$$\sigma(\theta)=\frac{\alpha\gamma B_\theta\lambda\sin^2\theta}{\cos\theta\,Q},\qquad Q=\frac1{\sqrt{1-\lambda^2\sin^2\theta}}-1.$$

As $\theta\to0$, $Q\to\lambda^2\theta^2/2$, and therefore

$$\sigma_c=\frac{2\alpha\gamma(B+B_K)}{\lambda},\qquad
I_c=\frac{2e\mu\sigma_c}{\gamma\hbar P}=\frac{4\alpha e\mu(B+B_K)}{\hbar P\lambda}.\tag{5}$$

Gain and loss both scale as $\theta^2$, which is why the threshold is finite. Here $I_c=0.278$ mA, or 9.85 MA/cm². The 40° cone needs 1.19 times that current.

A balance point must also be stable. Averaging the polar motion at fixed $\sigma$ gives, to the same order,

$$\langle\dot\theta\rangle=\alpha\gamma B_\theta\sin\theta\left[\frac{\sigma}{\sigma(\theta)}-1\right].$$

The cone is stable if $\sigma(\theta)$ increases with $\theta$: a cone that is too wide then shrinks, and one that is too narrow grows. To order $\theta^2$ the three factors are

- $B_\theta\simeq(B+B_K)\left[1-\dfrac{B_K}{B+B_K}\dfrac{\theta^2}{2}\right]$,
- $1/\cos\theta\simeq1+\theta^2/2$,
- $Q\simeq\tfrac12\lambda^2\sin^2\theta\left(1+\tfrac34\lambda^2\theta^2\right)$.

Their combination is

$$\frac{\sigma(\theta)}{\sigma_c}\simeq1+\frac{\theta^2}{2}\left[\frac{B}{B+B_K}-\frac{3\lambda^2}{2}\right].\tag{6}$$

A stable small cone just above threshold therefore requires $B/(B+B_K)>3\lambda^2/2$. In the example this reads $0.80>0.19$.

At $B=0$ the condition fails, although the work per cycle is still positive. A numerical solution of (2) with the whole 0.25 T supplied by anisotropy, started 20° from the axis at 1.3 times threshold, moved away from the axis and came to rest with $\mathbf m\cdot\mathbf p=-1.000$. Positive work can start the motion without holding a cone.

With the field restored and the current set for 40°, solutions started at 10° and at 65° both reached a mean cone of 40.1°. Their frequency was 6.67 GHz, against $\gamma B_\theta/2\pi=6.68$ GHz. Averaging works here because $\sigma_c/[\gamma(B+B_K)]=2\alpha/\lambda=0.028$ is small.

## Can a strong constant torque escape the cancellation?

Equation (3) assumes a circle, and a strong torque distorts the orbit. For $g=1$ the question can be settled without that assumption. The components needed are

$$F_y=m_x(\omega+\sigma m_y),\qquad F_z=\sigma m_xm_z.$$

Away from the equator, define

$$K=\frac{\gamma B+\sigma m_y}{m_z}-\gamma B_K\ln|m_z|.$$

Without damping,

$$\dot K=\frac{\sigma F_y}{m_z}-\frac{(\gamma B+\sigma m_y)F_z}{m_z^2}-\frac{\gamma B_KF_z}{m_z}
=\frac{\sigma m_x}{m_z}\left[\omega-\gamma B-\gamma B_Km_z\right]=0.$$

Now restore damping. Let $\mathbf G=\mathbf m\times\mathbf F$. Its components are

$$\mathbf G=\left(-\omega m_xm_z,\;-\omega m_ym_z-\sigma m_z,\;\omega(1-m_z^2)+\sigma m_y\right).$$

The gradient of $K$ is

$$\nabla K=\left(0,\;\frac{\sigma}{m_z},\;-\frac{\omega+\sigma m_y}{m_z^2}\right)=-\frac{\mathbf G}{m_z^2}-\frac{\omega}{m_z}\mathbf m,$$

as comparison of the three components confirms. Take its scalar product with $\dot{\mathbf m}=(\mathbf F+\alpha\mathbf G)/(1+\alpha^2)$. Both $\mathbf m\cdot\dot{\mathbf m}$ and $\mathbf G\cdot\mathbf F$ vanish, and $|\mathbf G|=|\mathbf F|$ because $\mathbf F\perp\mathbf m$. Therefore

$$\dot K=-\frac{\alpha|\mathbf F|^2}{(1+\alpha^2)m_z^2}.\tag{7}$$

A periodic orbit would have to return to its initial $K$, but $K$ falls wherever the moment is not at rest. No periodic orbit can remain in one hemisphere, whatever the current.

On the equator $F_z=0$ and $G_z=\gamma B+\sigma m_y$, so $\dot m_z=\alpha(\gamma B+\sigma m_y)/(1+\alpha^2)$. For $|\sigma|<\gamma B$ this is positive everywhere on the equator. The moment can cross upwards but cannot return, which excludes periodic orbits on the whole sphere. For larger $|\sigma|$, orbits that cross the equator are not excluded by this argument. Nor does (7) cover a general even $g$, for which the zero work was shown on the circle.

The moment can instead rest where $\mathbf F=0$. Away from the equator this requires $m_x=0$ and $m_y=-\sigma/\omega$. At the current that held the 40° cone, constant efficiency led to a static tilt of 1.9°. At $\sigma=0.60\,\gamma(B+B_K)$ the final tilt was 38.9°, again static. A large tilt is not evidence of precession.

## Where the asymmetry comes from

In a simple elastic-tunnelling model the torque is proportional to junction voltage, while the conductance is $(1+\lambda c)/R$ with $\lambda=P^2$ for equal electrodes. Constant voltage gives $g=1$ and no net work on the circle. Constant current gives $V=IR/(1+\lambda c)$, hence the efficiency used above. The oscillating resistance makes the voltage larger during the half-cycle in which the torque supplies energy.

Suppose a dc source supplies $I$, while the oscillating part of the voltage also drives current through a resistive load $Z$. Current conservation reads

$$\frac{1+\lambda c}{R}V+\frac{V-\bar V}{Z}=I.$$

Collecting the terms in $V$ shows that $V\propto1/(1+\lambda'c)$, with

$$\lambda'=\lambda\frac{Z}{Z+R}.\tag{8}$$

For $R=707$ ohm and $Z=50$ ohm, $\lambda'=0.36\times50/757=0.024$. The asymmetry depends on the circuit as well as on the junction.

## Weighing the neglected effects

The threshold factors below compare torque rates, or equivalently junction voltages at $\mathbf m\cdot\mathbf p=0$, with the ideal small-angle threshold of 0.197 V. They come from linearizing (2), with the stated effect added, about its rest point.

**Radio-frequency load.** A 50 ohm load alone raises the threshold by a factor of 13.6, to 2.67 V. Across a 1 nm barrier this is 27 MV/cm, above a rough breakdown scale of 10 MV/cm. The ideal 40° state needs 2.4 MV/cm at $\mathbf m\cdot\mathbf p=0$ and 3.1 MV/cm at the peak of the voltage oscillation.

**Polarizer tilt.** The field also tilts the reference layer. For a single in-plane film with the same $M_s$ and no interface anisotropy, $p_z=B/(\mu_0M_s)=0.114$; a pinned or compensated layer would have a different value. The polar torque is now $-\sigma g(p_x\cos\phi-p_z\theta)$ at small $\theta$. With $g_0=1/(1+\lambda p_z)$, expansion gives $g\simeq g_0-g_0^2\lambda p_x\theta\cos\phi$. Averaging over $\phi$ and equating the growth to damping yields

$$\sigma\left[g_0p_z+\tfrac12g_0^2\lambda(1-p_z^2)\right]=\alpha\gamma(B+B_K).$$

The first term does work even at constant efficiency. Tilt alone multiplies the threshold by 0.66. Tilt and load together give 1.44, or about 0.28 V. In that case most of the drive comes from the tilt, not from the mechanism of (1). These factors depend on the reference layer. A 2 nm film with the 1.3 mJ/m² of one MgO interface tilts further, to $p_z=0.24$, and the two factors become 0.49 and 0.72.

**Stray field of the polarizer.** An in-plane field $B_x$ along $\mathbf p$ shifts the rest point to $c\simeq B_x/(B+B_K)$, where even a constant efficiency does work. The growth term $\tfrac12\lambda$ becomes $gc+\tfrac12\lambda g^2(1-c^2)$. For $B_x=+10$ and $-10$ mT the threshold factors are 0.84 and 1.25. An uncompensated in-plane disk of the same size and $M_s$, 1 nm away, produces about 45 mT antiparallel to $\mathbf p$, averaged over the free layer. The two terms then nearly cancel, and a positive current leaves the rest point stable up to about 20 times the ideal threshold. The mechanism of (1) needs this field to be compensated.

**Field-like torque.** Add $-\beta\sigma g\,\mathbf m\times\mathbf p$ to $\mathbf F$. For $\beta=\pm0.2$ the threshold factors are 0.975 and 1.027. With $\beta=+0.2$ and $\lambda=0$, the rest point still becomes unstable, but at 5.6 times the ideal threshold. That is 1.10 V, or 11 MV/cm across the barrier, slightly above the rough breakdown scale. The argument based on (7) therefore does not carry over to a field-like torque. This calculation establishes the instability, not the motion that follows it.

**Temperature and nonuniformity.** At 300 K the rms thermal angle about the undriven axis is 3.7°, larger than the 1.9° static tilt. The drive weakens the restoring rate. From the averaged polar motion, the spread about the 40° cone is 4.4°, still small beside 40°, but at the threshold current the rms angle is about 17°, so the threshold is blurred. The Oersted field at the edge is 2.2 mT. Exchange alone, with a stiffness of 20 pJ/m, contributes about 0.11 T to the gap between uniform precession and the first nonuniform mode. Dipolar fields, included in a linear mode calculation for this disk, raise the gap to about 0.18 T. They also place the lowest mode at 0.21 T rather than at the 0.25 T of the uniform model. A small-angle gap does not guarantee that the magnetization stays uniform at large angle.

For a real junction of this kind, 0.278 mA is thus the threshold of an ideal model: fixed in-plane polarizer, constant instantaneous current and uniform magnetization. It also assumes no in-plane field. The circuit, the stray field of the polarizer and the polarizer tilt change it most among the effects estimated here. Bias dependence of $P$ has not been included. The numerical output gives the remaining values.

## Table of computed values

```
disk diameter, thickness: 60, 2 nm
magnetization: 1.40 MA/m
applied field, net anisotropy field: 0.20, 0.05 T
damping alpha: 0.005
polarization P, asymmetry lam: 0.60, 0.36
RA: 2.0 ohm um2; resistance at m.p=0: 707 ohm
2*alpha/lam (torque/precession at threshold): 0.0278
threshold current: 0.2784 mA
threshold current density: 9.85 MA/cm2
threshold voltage at m.p=0: 0.197 V
exact local / small-angle threshold: 0.99946
chosen cone angle: 40 deg
current for this cone: 0.3325 mA
ratio to threshold current: 1.1941
voltage at m.p=0 for this cone: 0.235 V
predicted frequency: 6.678 GHz
constant g, gain half: 0.4035 eV
constant g, loss half: -0.4035 eV
constant g, net below 1e-9 eV: True
asymmetric g, gain half: 0.4950 eV
asymmetric g, loss half: -0.3422 eV
asymmetric g, net work per cycle: 0.1528 eV
damping work per cycle: -0.1528 eV
simulated cone from 10 deg start: 40.11 deg
simulated cone from 65 deg start: 40.11 deg
simulated frequency: 6.672 GHz
constant g, static end tilt from z: 1.90 deg
strong constant-g drive s/(gamma*Btot): 0.60
strong constant-g drive, static end tilt: 38.9 deg
zero applied field, drive/threshold: 1.3
zero applied field, final m.p: -1.000
theta^2 coefficient of drive/threshold: 0.3028
least B/(B+BK) for a stable small cone: 0.1944
polarizer tilt component p_z: 0.114
threshold factor, tilt: 0.659
asymmetry with 50 ohm rf load: 0.0238
threshold factor, rf load: 13.56
threshold voltage, rf load: 2.67 V
threshold factor, tilt and rf load: 1.437
field-like torque ratio: +/-0.2
threshold factors, +/-: 0.975, 1.027
lam=0, field-like +: threshold factor 5.60
thermal rms angle at 300 K: 3.71 deg
Oersted field at disk edge: 2.22 mT
exchange gap to first nonuniform mode: 108 mT
barrier field at cone current: 2.35 MV/cm
```
